# Why lanthanum oxide consumes a silica interlayer without making silicon: a program that tests the result

```python
"""
Result under test: stoichiometric La2O3 can consume SiO2 by forming silicates,
but cannot reduce it to Si unless oxygen leaves or a reduced species is present.

g        free energy per formula unit, relative to elements at 1 bar (eV)
g1, g2   free energies of La2SiO5 and La2Si2O7 relative to La2O3 and SiO2 (eV)
mu       chemical potential of O2 relative to O2 at 1 bar (eV)
Equilibria are found by minimising total free energy over phase amounts with
only element conservation imposed. Thermochemical and material inputs are
rough typical sizes; silicate energies are round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from pyscf import gto, scf

K_B = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
TORR_PER_BAR = 1e5 / const.torr
T = 1200.0
KT = K_B * T

# Atoms of La, Si, O in one formula unit.
ATOMS = {
    "La": (1, 0, 0), "Si": (0, 1, 0), "O2": (0, 0, 2),
    "La2O3": (2, 0, 3), "SiO2": (0, 1, 2),
    "La2SiO5": (2, 1, 5), "La2Si2O7": (2, 2, 7),
    "LaSi2": (1, 2, 0), "SiO": (0, 1, 1),
    "apatite": (28, 18, 78),
}

# Rough formation enthalpy (eV) and entropy (eV/K), per oxygen atom.
H_LA, S_LA = -6.2, -1.0e-3
H_SI, S_SI = -4.7, -0.95e-3
G1, G2, G_SILICIDE = -0.8, -1.3, -1.8


def make_energies(h_la=H_LA, h_si=H_SI, g1=G1, g2=G2, temperature=T):
    g_la = 3 * (h_la - temperature * S_LA)
    g_si = 2 * (h_si - temperature * S_SI)
    return {"La": 0.0, "Si": 0.0, "O2": 0.0, "La2O3": g_la, "SiO2": g_si,
            "La2SiO5": g_la + g_si + g1,
            "La2Si2O7": g_la + 2 * g_si + g2, "LaSi2": G_SILICIDE}


def element_totals(mixture):
    return sum(n * np.array(ATOMS[p], float) for p, n in mixture.items())


def optimise(names, cost, totals):
    matrix = np.array([ATOMS[p] for p in names], float).T
    answer = linprog(cost, A_eq=matrix, b_eq=totals, method="highs")
    assert answer.success, answer.message
    return dict(zip(names, answer.x)), answer.fun


def equilibrium(mixture, energies, mu=0.0):
    names = list(energies)
    cost = [mu if p == "O2" else energies[p] for p in names]
    amounts, total = optimise(names, cost, element_totals(mixture))
    start = sum(n * energies[p] for p, n in mixture.items())
    return amounts, total - start


def reaction_energy(change, energies):
    assert np.allclose(element_totals(change), 0), "unbalanced reaction"
    return sum(n * energies[p] for p, n in change.items())


def most_silicon(totals, oxygen_release):
    names = [p for p in ATOMS if oxygen_release or p != "O2"]
    cost = [-1.0 if p == "Si" else 0.0 for p in names]
    return -optimise(names, cost, totals)[1]


def reduction_threshold(mixture, energies):
    """Highest O2 chemical potential at which a reduced phase appears."""
    low, high = -9.5, 0.0
    for _ in range(36):
        middle = (low + high) / 2
        amounts, _ = equilibrium(mixture, energies, middle)
        reduced = sum(amounts.get(p, 0) for p in ("La", "Si", "LaSi2"))
        if reduced > 1e-5:
            low = middle
        else:
            high = middle
    return (low + high) / 2


g = make_energies()
g_la, g_si = g["La2O3"], g["SiO2"]

# Energy-free bound: silicon grows only through released or missing oxygen.
stack = element_totals({"La2O3": 1, "SiO2": 1, "Si": 3})
si_max_closed = most_silicon(stack, False)
si_max_open = most_silicon(stack, True)
assert abs(si_max_closed - 3) < 1e-6
assert abs(si_max_open - 4) < 1e-6
deficiency = 0.03
poor = element_totals({"La2O3": 1, "SiO2": 1}) - [0, 0, deficiency]
si_from_vacancies = most_silicon(poor, False)
assert abs(si_from_vacancies - deficiency / 2) < 1e-6

# Silicate energy over the whole range of oxide ratios.
for ratio in (0.3, 0.8, 1.0, 1.4, 1.9, 2.7):
    if ratio <= 1:
        predicted = ratio * G1
    elif ratio <= 2:
        predicted = G1 + (ratio - 1) * (G2 - G1)
    else:
        predicted = G2
    found, gain = equilibrium({"La2O3": 1, "SiO2": ratio}, g)
    assert abs(gain - predicted) < 1e-6
    assert found["Si"] + found["O2"] + found["LaSi2"] < 1e-6

# Robustness to errors in the rough data.
rng = np.random.default_rng(4)
trials = 200
for _ in range(trials):
    trial = make_energies(H_LA + rng.uniform(-0.2, 0.2),
                          H_SI + rng.uniform(-0.2, 0.2),
                          G1 * rng.uniform(0.5, 1.5),
                          G2 * rng.uniform(0.5, 1.5))
    found, _ = equilibrium({"La2O3": 1, "SiO2": 1}, trial)
    assert found["SiO2"] + found["Si"] + found["O2"] < 1e-6

# La metal reduces silica; weak La-O binding would prevent only that reaction.
metal_mix = {"La": 4, "SiO2": 10}
found_metal, gain_metal = equilibrium(metal_mix, g)
exchange = reaction_energy({"La": -4, "SiO2": -3, "La2O3": 2, "Si": 3}, g)
assert exchange < 0
assert abs(found_metal["Si"] - 3) < 1e-6
assert abs(gain_metal - (2 * g_la - 3 * g_si + 2 * G2)) < 1e-6
weak_h = -3.0
weak = make_energies(h_la=weak_h)
assert equilibrium(metal_mix, weak)[0]["Si"] < 1e-6
for h_la in (weak_h, -9.0):
    _, gain = equilibrium({"La2O3": 1, "SiO2": 1}, make_energies(h_la=h_la))
    assert abs(gain - G1) < 1e-6

# Oxygen thresholds, first without the competing silicide.
no_silicide = {p: value for p, value in g.items() if p != "LaSi2"}
mu_silica = reduction_threshold({"SiO2": 1}, no_silicide)
mu_silicate = reduction_threshold({"La2SiO5": 1}, no_silicide)
mu_with_silicide = reduction_threshold({"La2SiO5": 1}, g)
assert abs(mu_silica - g_si) < 1e-5
assert abs(mu_silicate - (g_si + G1)) < 1e-5
assert mu_with_silicide < mu_silica

# Silicon substrate: the converted stack is stable in this model.
found_substrate, _ = equilibrium({"La2O3": 1, "SiO2": 1, "Si": 20}, g)
assert abs(found_substrate["La2SiO5"] - 1) < 1e-6
assert abs(found_substrate["Si"] - 20) < 1e-6
silicide_reaction = reaction_energy(
    {"La2O3": -5, "Si": -11, "LaSi2": 4, "La2SiO5": 3}, g)

# Free lanthanum ions: Hartree-Fock with an effective core potential.
def ion_energy(charge, spin, density=None):
    ion = gto.M(atom="La 0 0 0", charge=charge, spin=spin,
                basis="def2-svp", ecp="def2-svp", verbose=0)
    field = scf.UHF(ion)
    field.max_cycle = 150
    field.kernel(dm0=density)
    if not field.converged:
        orbitals, occupations = field.mo_coeff, field.mo_occ
        field = field.newton()
        field.kernel(orbitals, occupations)
    assert field.converged
    return field.e_tot, field.make_rdm1()


e3, density3 = ion_energy(3, 0)
e2, _ = ion_energy(2, 1, density3)
e4, _ = ion_energy(4, 1, density3)
third_ionisation = (e3 - e2) * HARTREE
fourth_ionisation = (e4 - e3) * HARTREE
assert fourth_ionisation > 2 * third_ionisation > 0

# Rough volumes per formula unit (angstrom^3) and relative permittivities.
VOL_SI, VOL_LA, VOL_SILICATE = 45.0, 83.0, 120.0
EPS_SI, EPS_LA, EPS_SILICATE = 3.9, 24.0, 12.0
t_si = 1.0
t_la = t_si * VOL_LA / VOL_SI
t_silicate = t_si * VOL_SILICATE / VOL_SI
area_mix = {"La2O3": 10 * t_la / VOL_LA, "SiO2": 10 * t_si / VOL_SI}
found_area, _ = equilibrium(area_mix, g)
assert found_area["La2O3"] + found_area["SiO2"] < 1e-6
assert abs(found_area["La2SiO5"] * VOL_SILICATE / 10 - t_silicate) < 1e-5


def eot_from_potential(layers, cells=30):
    """Solve the one-dimensional Laplace equation for a 1 V drop."""
    conductance = np.concatenate(
        [np.full(cells, eps * cells / thick) for thick, eps in layers])
    size = len(conductance) - 1
    matrix = (np.diag(conductance[:-1] + conductance[1:])
              - np.diag(conductance[1:-1], 1)
              - np.diag(conductance[1:-1], -1))
    source = np.zeros(size)
    source[-1] = conductance[-1]
    potential = np.linalg.solve(matrix, source)
    return EPS_SI / (conductance[0] * potential[0])


eot_before = t_si + t_la * EPS_SI / EPS_LA
eot_after = t_silicate * EPS_SI / EPS_SILICATE
assert abs(eot_from_potential([(t_si, EPS_SI), (t_la, EPS_LA)])
           - eot_before) < 1e-8
assert abs(eot_from_potential([(t_silicate, EPS_SILICATE)])
           - eot_after) < 1e-8

# Sizes of effects outside the model, using rough typical inputs.
solid_entropy = 5e-5
amorphous_energy = 0.1
interface_j = 0.5
interface_ev = interface_j / const.e * 1e-20
critical_nm = interface_ev * VOL_SI / abs(G1) / 10
h_sio, s_sio = -1.0, 0.93e-3
g_sio = h_sio - T * s_sio
sio_cost = reaction_energy({"SiO2": -1, "Si": -1, "SiO": 2},
                           dict(g, SiO=g_sio))
sio_torr = np.exp(-sio_cost / (2 * KT)) * TORR_PER_BAR
use_temperature, gate_bias = 400.0, 1.0
g_use = make_energies(temperature=use_temperature)["SiO2"]
decomposition_voltage = -g_use / 4
field_mv_cm = gate_bias / t_silicate * 10
assert decomposition_voltage > gate_bias


def torr(mu):
    return np.exp(mu / KT) * TORR_PER_BAR


def show(label, value, unit="", form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Anneal temperature", T, "K", ".0f")
show("Thermal energy kT", KT, "eV", ".4f")
show("Rough La2O3 formation enthalpy per O", H_LA, "eV")
show("Rough SiO2 formation enthalpy per O", H_SI, "eV")
show("Rough La2O3 formation entropy per O", S_LA * 1e3, "meV/K")
show("Rough SiO2 formation entropy per O", S_SI * 1e3, "meV/K")
show("g(La2O3) at anneal", g_la, "eV")
show("g(SiO2) at anneal", g_si, "eV")
show("Model g1, La2SiO5 from oxides", G1, "eV")
show("Model g2, La2Si2O7 from oxides", G2, "eV")
show("SiO2 -> Si + O2 at 1 bar", -g_si, "eV")
show("Needed binding of stored O, per O", -g_si / 2, "eV")
show("4La + 3SiO2 -> 2La2O3 + 3Si", exchange, "eV")
show("4La + 10SiO2, equilibrium energy gain", gain_metal, "eV")
show("4La + 10SiO2, Si atoms formed", found_metal["Si"])
show("Weak-binding test, La2O3 enthalpy per O", weak_h, "eV")
show("Max Si from La2O3+SiO2+3Si, no O2 release", si_max_closed)
show("Max Si from same stack, O2 release allowed", si_max_open)
show("Random-energy trials, all without Si", trials, "", "d")
show("La third ionisation, UHF/def2-SVP", third_ionisation, "eV", ".1f")
show("La fourth ionisation, UHF/def2-SVP", fourth_ionisation, "eV", ".1f")
show("O2 threshold, SiO2 to Si", torr(mu_silica), "Torr", ".1e")
show("O2 threshold, La2SiO5 to La2O3+Si", torr(mu_silicate), "Torr", ".1e")
show("O2 threshold, silicide allowed", torr(mu_with_silicide), "Torr", ".1e")
show("SiO2 activity at La2O3/La2SiO5", np.exp(G1 / KT), "", ".1e")
show("Rough volume per SiO2", VOL_SI, "angstrom^3", ".0f")
show("Rough volume per La2O3", VOL_LA, "angstrom^3", ".0f")
show("Rough volume per La2SiO5", VOL_SILICATE, "angstrom^3", ".0f")
show("Rough relative permittivity SiO2", EPS_SI, "", ".1f")
show("Rough relative permittivity La2O3", EPS_LA, "", ".0f")
show("Rough relative permittivity silicate", EPS_SILICATE, "", ".0f")
show("Initial SiO2 thickness", t_si, "nm")
show("La2O3 thickness consumed", t_la, "nm")
show("La2SiO5 thickness formed", t_silicate, "nm")
show("Equivalent oxide thickness before", eot_before, "nm")
show("Equivalent oxide thickness after", eot_after, "nm")
show("Neglected solid entropy, energy size", solid_entropy * T, "eV")
show("Rough excess energy of amorphous SiO2", amorphous_energy, "eV")
show("Rough added interface energy", interface_j, "J/m^2")
show("SiO2 thickness balancing interface cost", critical_nm, "nm")
show("Missing O per La2O3 in vacancy example", deficiency)
show("Max Si per SiO2 from that deficiency", si_from_vacancies, "", ".3f")
show("Rough SiO gas formation enthalpy", h_sio, "eV")
show("Rough SiO gas formation entropy", s_sio * 1e3, "meV/K")
show("SiO pressure over Si + SiO2", sio_torr, "Torr", ".1e")
show("Rough LaSi2 formation energy", G_SILICIDE, "eV")
show("5La2O3+11Si -> 4LaSi2+3La2SiO5", silicide_reaction, "eV")
show("Temperature of use", use_temperature, "K", ".0f")
show("Gate bias", gate_bias, "V")
show("SiO2 decomposition voltage in use", decomposition_voltage, "V")
show("Field across silicate in use", field_mv_cm, "MV/cm")
print("checks complete")
```

Running it gives:

```
Anneal temperature: 1200 K
Thermal energy kT: 0.1034 eV
Rough La2O3 formation enthalpy per O: -6.20 eV
Rough SiO2 formation enthalpy per O: -4.70 eV
Rough La2O3 formation entropy per O: -1.00 meV/K
Rough SiO2 formation entropy per O: -0.95 meV/K
g(La2O3) at anneal: -15.00 eV
g(SiO2) at anneal: -7.12 eV
Model g1, La2SiO5 from oxides: -0.80 eV
Model g2, La2Si2O7 from oxides: -1.30 eV
SiO2 -> Si + O2 at 1 bar: 7.12 eV
Needed binding of stored O, per O: 3.56 eV
4La + 3SiO2 -> 2La2O3 + 3Si: -8.64 eV
4La + 10SiO2, equilibrium energy gain: -11.24 eV
4La + 10SiO2, Si atoms formed: 3.00
Weak-binding test, La2O3 enthalpy per O: -3.00 eV
Max Si from La2O3+SiO2+3Si, no O2 release: 3.00
Max Si from same stack, O2 release allowed: 4.00
Random-energy trials, all without Si: 200
La third ionisation, UHF/def2-SVP: 18.1 eV
La fourth ionisation, UHF/def2-SVP: 50.1 eV
O2 threshold, SiO2 to Si: 9.4e-28 Torr
O2 threshold, La2SiO5 to La2O3+Si: 4.1e-31 Torr
O2 threshold, silicide allowed: 9.5e-31 Torr
SiO2 activity at La2O3/La2SiO5: 4.4e-04
Rough volume per SiO2: 45 angstrom^3
Rough volume per La2O3: 83 angstrom^3
Rough volume per La2SiO5: 120 angstrom^3
Rough relative permittivity SiO2: 3.9
Rough relative permittivity La2O3: 24
Rough relative permittivity silicate: 12
Initial SiO2 thickness: 1.00 nm
La2O3 thickness consumed: 1.84 nm
La2SiO5 thickness formed: 2.67 nm
Equivalent oxide thickness before: 1.30 nm
Equivalent oxide thickness after: 0.87 nm
Neglected solid entropy, energy size: 0.06 eV
Rough excess energy of amorphous SiO2: 0.10 eV
Rough added interface energy: 0.50 J/m^2
SiO2 thickness balancing interface cost: 0.18 nm
Missing O per La2O3 in vacancy example: 0.03
Max Si per SiO2 from that deficiency: 0.015
Rough SiO gas formation enthalpy: -1.00 eV
Rough SiO gas formation entropy: 0.93 meV/K
SiO pressure over Si + SiO2: 6.5e-04 Torr
Rough LaSi2 formation energy: -1.80 eV
5La2O3+11Si -> 4LaSi2+3La2SiO5: -0.96 eV
Temperature of use: 400 K
Gate bias: 1.00 V
SiO2 decomposition voltage in use: 2.16 V
Field across silicate in use: 3.75 MV/cm
checks complete
```
